\section*{Surface strain near a stressed film edge from a tangential line force}

\section*{The problem}
A thin film under stress is bonded to a thick substrate and ends at a long straight edge. The stress pent up in the film is released at the edge, and the substrate has to take up the load. The task is to find the strain on the substrate surface, and the range of distances over which a simple force law describes it.

The substrate fills $y>0$, with $y$ pointing into the solid. The edge runs along $z$, and nothing varies along $z$. The substrate deforms in plane strain, $\varepsilon_{zz}=0$, and is linear elastic with Young modulus $E$ and Poisson ratio $\nu$; it is isotropic up to part (f). Tension is positive. The film has thickness $h$ and, far from its edges, uniform stress $\sigma_f$ along $x$. All forces are per unit length along $z$.

\section*{(a) What load does the edge apply?}
\emph{Find the shear traction on the substrate when the film stress is uniform up to an edge at $x=0$, with the film on the side $x<0$.}

\emph{Solution.} Let $N(x)$ be the film stress integrated over the thickness, and $q(x)$ the shear traction exerted on the substrate, positive along $+x$. The substrate exerts $-q$ on the film. A slice of film of length $dx$ is in equilibrium if
\begin{equation}
N(x+dx)-N(x)-q\,dx=0\quad\Longrightarrow\quad q=\frac{dN}{dx}.
\label{q}
\end{equation}
Where $N$ is uniform the film exerts no shear. At the edge $N$ drops from $\sigma_f h$ to zero, so $q=-\sigma_f h\,\delta(x)$: a line force $F=-\sigma_f h$ along $+x$. A compressed film ($\sigma_f<0$) pushes the substrate outward, and a tensile film pulls it inward. The other edge of a strip carries the opposite force, so the net force is zero.

The film force acts at height $h/2$ above the interface. Moment balance therefore also requires normal tractions near the edge, with zero resultant and a couple of magnitude $|\sigma_f|h^2/2$. Part (d) shows what they do.

\section*{(b) What stress field does the line force produce?}
\emph{Find the stress in the half-space for a force $F$ along $+x$ at the origin.}

\emph{Solution.} Use polar coordinates $x=r\cos\theta$, $y=r\sin\theta$, with $0\le\theta\le\pi$. The problem contains no length, and $F$ is a force per length, so stress must scale as $F/r$. Try a purely radial stress,
\begin{equation}
\sigma_{rr}=\frac{g(\theta)}{r},\qquad \sigma_{\theta\theta}=\sigma_{r\theta}=0 .
\end{equation}
Radial equilibrium requires $\partial_r\sigma_{rr}+\sigma_{rr}/r=-g/r^2+g/r^2=0$, which holds for any $g$. The angular equation contains only the vanishing components. The surfaces $\theta=0,\pi$ are free of traction.

The strains must also derive from a displacement, so that
$\partial_y^2\varepsilon_{xx}+\partial_x^2\varepsilon_{yy}=2\partial_x\partial_y\varepsilon_{xy}$. In plane strain $\sigma_{zz}=\nu(\sigma_{xx}+\sigma_{yy})$, and Hooke's law becomes
\begin{equation}
\varepsilon_{xx}=\frac{1+\nu}{E}\left[(1-\nu)\sigma_{xx}-\nu\sigma_{yy}\right],\qquad
\varepsilon_{xy}=\frac{1+\nu}{E}\sigma_{xy},
\label{hooke}
\end{equation}
with $x$ and $y$ exchanged for $\varepsilon_{yy}$. Inserting these gives
\begin{equation}
(1-\nu)(\partial_y^2\sigma_{xx}+\partial_x^2\sigma_{yy})-\nu(\partial_x^2\sigma_{xx}+\partial_y^2\sigma_{yy})=2\partial_x\partial_y\sigma_{xy}.
\end{equation}
Differentiating the two equilibrium equations by $x$ and $y$ and adding them shows that the right side equals $-\partial_x^2\sigma_{xx}-\partial_y^2\sigma_{yy}$. Collecting terms leaves $(1-\nu)\nabla^2(\sigma_{xx}+\sigma_{yy})=0$. Here the sum is $g/r$, and
\begin{equation}
\nabla^2\frac{g}{r}=\frac{g''+g}{r^3}=0\quad\Longrightarrow\quad g=A\cos\theta+B\sin\theta .
\end{equation}
The constants follow from the balance of a half-disc around the origin. Its arc carries the traction $\sigma_{rr}\hat{\mathbf r}$ over the length $r\,d\theta$:
\begin{align}
F+\int_0^\pi g\cos\theta\,d\theta&=F+\frac{\pi A}{2}=0,\\
\int_0^\pi g\sin\theta\,d\theta&=\frac{\pi B}{2}=0 .
\end{align}
The radial tractions have no moment about the origin. Hence
\begin{equation}
\sigma_{rr}=-\frac{2F}{\pi}\,\frac{\cos\theta}{r}.
\label{radial}
\end{equation}
This is the field of a force without any added couple or force dipole at the origin; those would bring in a length and fall off faster than $1/r$.

\section*{(c) What is the surface strain?}
\emph{Find $\varepsilon_{xx}$ on the surface, on both sides of the force, and apply it to the film edge.}

\emph{Solution.} Ahead of the force, $\theta=0$ and $r=x$. Behind it, $\cos\theta=-1$ and $r=-x$. Both cases give $\sigma_{xx}=-2F/(\pi x)$. With $\sigma_{yy}=0$, equation (\ref{hooke}) has the prefactor $(1+\nu)(1-\nu)/E$, and
\begin{equation}
\boxed{\;\varepsilon_{xx}(x,0)=-\frac{2F(1-\nu^2)}{\pi E\,x}\;}
\label{main}
\end{equation}
The magnitude is $2F(1-\nu^2)/(\pi E|x|)$. The solid is compressed ahead of the force and stretched behind it. The factor $1-\nu^2$ comes from the stress $\sigma_{zz}=\nu\sigma_{xx}$ that holds the length along $z$ fixed.

For the film edge, $F=-\sigma_f h$ gives $\varepsilon_{xx}=2\sigma_f h(1-\nu^2)/(\pi E x)$. A compressed film leaves the bare surface compressed and stretches the substrate beneath itself; a tensile film does the reverse.

Integrating (\ref{main}) gives a displacement proportional to $\ln|x|$, which grows without limit. A half-space under a net line force has no fixed far point. The opposite force at the other edge of a strip removes this divergence.

\section*{(d) Does a different route agree, and what do normal tractions do?}
\emph{Solve the displacement equations for sinusoidal surface tractions, and recover the line force by superposition.}

\emph{Solution.} With Lam\'e constants $\lambda,\mu$ and displacements $u=U(y)e^{ikx}$, $v=iW(y)e^{ikx}$, $k>0$, equilibrium reads
\begin{align}
\mu U''-(\lambda+2\mu)k^2U-(\lambda+\mu)kW'&=0,\\
(\lambda+2\mu)W''-\mu k^2W+(\lambda+\mu)kU'&=0 .
\end{align}
Decaying solutions have the form $U=(a_1+a_2y)e^{-ky}$, $W=(a_3+a_4y)e^{-ky}$. In the first equation the terms in $ye^{-ky}$ give $a_4=a_2$, and the remaining terms give
\begin{equation}
a_3=a_1+\frac{\lambda+3\mu}{\lambda+\mu}\frac{a_2}{k}.
\end{equation}
The second equation is then satisfied too.

The outward normal is $-\hat{\mathbf y}$, so the applied tractions are $q=-\sigma_{xy}$ and $p=-\sigma_{yy}$, the latter positive into the solid. Write $q=\hat q e^{ikx}$, $p=iPe^{ikx}$. At $y=0$,
\begin{equation}
\mu(U'-kW)=-\hat q,\qquad (\lambda+2\mu)W'+\lambda kU=-P .
\end{equation}
Set $b=a_2/(\lambda+\mu)$. Then $U'-kW=-2ka_1-2\mu b$ and $W'=-ka_1-2\mu b$, and the conditions become
\begin{equation}
ka_1+\mu b=\frac{\hat q}{2\mu},\qquad ka_1+(\lambda+2\mu)b=\frac{P}{2\mu}.
\end{equation}
Subtraction gives $b=(P-\hat q)/[2\mu(\lambda+\mu)]$, and therefore
\begin{equation}
ka_1=\frac{\lambda+2\mu}{2\mu(\lambda+\mu)}\hat q-\frac{P}{2(\lambda+\mu)}
=\frac{2(1-\nu^2)}{E}\hat q-\frac{(1+\nu)(1-2\nu)}{E}P .
\label{modes}
\end{equation}
The last form uses $(\lambda+2\mu)/(\lambda+\mu)=2(1-\nu)$, $\mu=E/[2(1+\nu)]$ and $\lambda+\mu=E/[2(1+\nu)(1-2\nu)]$.

The surface strain is $ika_1e^{ikx}$. Take the shear traction $q=F\eta/[\pi(x^2+\eta^2)]$, whose total is $F$ and whose transform is $Fe^{-\eta|k|}$. Adding the modes $\pm k$ gives
\begin{equation}
\varepsilon_{xx}=-\frac{2(1-\nu^2)F}{\pi E}\int_0^\infty e^{-\eta k}\sin kx\,dk
=-\frac{2(1-\nu^2)F}{\pi E}\,\frac{x}{x^2+\eta^2}.
\end{equation}
For $\eta\to0$ this is (\ref{main}). Spreading the load smoothly, as here, removes the singularity at the origin. A spread load that is itself singular at an edge, as in part (e), can still give a divergent strain there.

For the normal traction, (\ref{modes}) gives $\varepsilon_{xx}=-(1+\nu)(1-2\nu)p/E$ with no dependence on $k$. The relation is therefore local: normal traction strains the surface along $x$ where it acts and nowhere else. The couple from part (a) adds nothing to $\varepsilon_{xx}$ on the bare surface.

\section*{(e) How does a film of finite stiffness change the result?}
\emph{Let the film follow the substrate strain. Take a strip $-a<x<a$ with $N=0$ at both edges.}

\emph{Solution.} Treat the film as a membrane: its stress is uniform through the thickness and it does not resist bending. Let $N_0=\sigma_fh$ be its force on an undeformed substrate. A further strain $\varepsilon_s$ along $x$, at fixed length along $z$ and zero normal stress, changes the film stress by $E_f'\varepsilon_s$, where $E_f'=E_f/(1-\nu_f^2)$. With $K=2(1-\nu^2)/(\pi E)$, superposing line forces $q\,ds=N'(s)\,ds$ gives
\begin{equation}
N=N_0+E_f'h\,\varepsilon_s,\qquad
\varepsilon_s(x)=-K\,\mathrm{PV}\!\!\int_{-a}^{a}\frac{N'(s)}{x-s}\,ds .
\label{film}
\end{equation}

Set $x=-a\cos\phi$, $s=-a\cos\phi'$ and $N=\sum_{n\ge1}A_n\sin n\phi$, which vanishes at both edges. The integrals needed are
\begin{equation}
I_n=\mathrm{PV}\!\!\int_0^\pi\frac{\cos n\phi'\,d\phi'}{\cos\phi'-\cos\phi}.
\end{equation}
With $t=\tan(\phi'/2)$ and $T=\tan(\phi/2)$,
\begin{equation}
I_0=(1+T^2)\,\mathrm{PV}\!\!\int_0^\infty\frac{dt}{T^2-t^2}
=\frac{1+T^2}{2T}\left[\ln\left|\frac{T+t}{T-t}\right|\right]_0^\infty=0 ,
\end{equation}
because the contributions at the symmetric cut around $t=T$ cancel. Writing $\cos\phi'=(\cos\phi'-\cos\phi)+\cos\phi$ gives $I_1=\pi$. The same replacement in $2\cos\phi'\cos n\phi'=\cos(n+1)\phi'+\cos(n-1)\phi'$ gives $I_{n+1}+I_{n-1}=2\cos\phi\,I_n$ for $n\ge1$. The solution with these starting values is $I_n=\pi\sin n\phi/\sin\phi$. Equation (\ref{film}) becomes
\begin{equation}
\sum_n A_n\sin n\phi\,(\sin\phi+n\Lambda)=N_0\sin\phi,\qquad
\Lambda=\frac{\pi KE_f'h}{a},
\end{equation}
a linear system once it is imposed at as many angles as there are coefficients.

For a point outside the strip, integration by parts gives
\begin{equation}
\varepsilon_{xx}(x)=K\int_{-a}^{a}\frac{N(s)}{(x-s)^2}\,ds .
\label{parts}
\end{equation}
If $N=N_0$ throughout, a point at distance $d$ from the right edge has
\begin{equation}
\varepsilon_{xx}=KN_0\left(\frac1d-\frac1{d+2a}\right),
\label{two}
\end{equation}
the sum of two line forces. Stretching of the substrate beneath a compressed film reduces $|N|$, and (\ref{parts}) shows that this weakens the strain outside.

The size of the reduction can be estimated for a wide strip. At a distance $t$ inside the edge, well beyond the edge region, the line-force strain gives $N\approx N_0(1-\ell/t)$ with $\ell=KE_f'h$. Inserted in (\ref{parts}), the missing fraction is
\begin{equation}
d\int_{\sim\ell}^{\infty}\frac{\ell\,dt}{t(d+t)^2}\approx\frac{\ell}{d}\ln\frac d\ell,\qquad d\gg\ell,
\label{log}
\end{equation}
up to terms of order $\ell/d$ without the logarithm. The line force is thus the limit $h/d\to0$ at fixed edge force, but the approach is slower than $h/d$.

\section*{(f) What changes for a cubic substrate?}
\emph{Take $x$ along $[110]$ or $[100]$ on a $(001)$ surface.}

\emph{Solution.} The radial stress $g/r$ still satisfies equilibrium. Let $L(\theta)$ be the plane-strain compliance for a pull along $\theta$, so that $\varepsilon_{rr}=Lg/r$. Integrating over $r$ gives $u_r=G\ln r+f(\theta)$, with $G=Lg$. Since $r\varepsilon_{\theta\theta}=u_r+\partial_\theta u_\theta$ has no logarithm, $u_\theta=-H\ln r+m(\theta)$ with $H'=G$. The shear strain obeys
\begin{equation}
2r\varepsilon_{r\theta}=\partial_\theta u_r+r\partial_ru_\theta-u_\theta
=(G'+H)\ln r+f'-H-m .
\end{equation}
It has no logarithm either, so $G'=-H$ and $G''=-G$. The remaining terms are ordinary differential equations for $f$ and $m$, which can be solved on $0\le\theta\le\pi$. For these orientations $L$ is symmetric about $\theta=\pi/2$, so transverse balance removes the sine solution. With $g=C\cos\theta/L$, force balance gives
\begin{equation}
\varepsilon_{xx}=\frac Cx=-\frac{F}{x}\left[\int_0^\pi\frac{\cos^2\theta}{L(\theta)}\,d\theta\right]^{-1}.
\end{equation}
An isotropic solid has $L=(1-\nu^2)/E$, the integral is $\pi E/[2(1-\nu^2)]$, and (\ref{main}) returns. In general
\begin{equation}
L=s_{11}\cos^4\theta+(2s_{12}+s_{66})\sin^2\theta\cos^2\theta+s_{22}\sin^4\theta ,
\end{equation}
where $s_{ij}$ is the inverse of the in-plane stiffness matrix. For $x\parallel[100]$ its entries are $C_{11}=C_{22}=c_{11}$, $C_{12}=c_{12}$, $C_{66}=c_{44}$. For $x\parallel[110]$, $C_{11}$ becomes $(c_{11}+c_{12})/2+c_{44}$.

\section*{(g) How large is the strain beside a SiGe mesa?}
\emph{Evaluate the strain 200 nm outside a mesa 10 nm thick and 4000 nm wide, and judge the approximations.}

\emph{Solution.} Rough values for SiGe with about 20\% Ge on Si(001) are a mismatch of 0.8\%, $E=160$ GPa, $E_f=150$ GPa and $\nu=\nu_f=0.22$. The film is compressed equally along $x$ and $z$, so its stress is
\begin{equation}
\sigma_f=-\frac{150\ \mathrm{GPa}}{1-0.22}\times0.008=-1.538\ \mathrm{GPa},
\end{equation}
and $F=|\sigma_f|h=15.38$ N/m. At 200 nm,
\begin{equation}
\varepsilon_{xx}=-\frac{2(15.38\ \mathrm{N/m})(1-0.22^2)}{\pi(160\times10^9\ \mathrm{Pa})(200\times10^{-9}\ \mathrm m)}
=-2.91\times10^{-4},
\end{equation}
or $-291$ microstrain, with a surface stress of $-49$ MPa. As a test of (\ref{main}), the modes of part (d) were summed numerically for a Gaussian traction of standard deviation 4 nm. They give $-291.4$ microstrain, against $-291.3$ for the line force.

The strains outside the mesa, in microstrain, are:
\begin{center}
\begin{tabular}{rrrr}
$d$ (nm) & one edge & two edges & compliant film\\
50 & $-1165$ & $-1151$ & $-921$\\
200 & $-291$ & $-277$ & $-252$\\
1000 & $-58$ & $-47$ & $-45$
\end{tabular}
\end{center}
At 200 nm the second edge removes $200/4200=4.8\%$ of the one-edge strain. Film compliance removes a further 9.2\% of the two-edge value. Here $\ell\approx6$ nm, and (\ref{log}) predicts about 10\%. A film ten times thinner with the same edge force deviates by 1.6\%, again close to the estimate. At 50 nm the loss is 20\%. These values hold for a membrane. In a film with vertical sides and finite thickness the load is also spread over a length of order $h$, which lowers the strain outside by a further 9\% at 50 nm and 3\% at 200 nm. At 1000 nm the second edge is the larger correction, so the single line force works best at intermediate distances.

Under the film, 200 nm inside the edge, the substrate is stretched by 307 microstrain for two line forces and by 329 for the compliant membrane; the finite film thickness raises this by about 4\%. Load lying between this point and the edge has moved closer to it and raises the strain, while load spread deeper into the film lowers it; the calculation shows that the first effect wins.

To gauge the effect of anisotropy, choose the model inputs $c_{11},c_{12},c_{44}=166,64,80$ GPa, which are rounded room-temperature values for silicon. The line-force strain is then about 0.93 times the isotropic value for $x\parallel[110]$ and 1.03 times for $[100]$. If the corrections simply multiply, a mesa edge with $x\parallel[110]$ has about $-230$ microstrain at 200 nm, some 20\% weaker than the single line force predicts. This keeps the edge force found from the isotropic film modulus $E_f/(1-\nu_f)=192$ GPa. With cubic constants interpolated between Si and Ge, the biaxial modulus of the film on (001) is nearer 173 GPa, which lowers the force and the strain by about another 10\%.

Bending matters little. If the film covered a wafer of thickness $t_w=700\ \mu$m held in plane strain, $F$ would stretch it by $F(1-\nu^2)/(Et_w)$. The couple $Ft_w/2$ would add three times as much at the surface, since the bending stiffness is $Et_w^3/[12(1-\nu^2)]$. The total is 0.52 microstrain, and a narrow mesa loads the wafer far less. Heating by 600 K, with a rough expansion difference of $0.6\times10^{-6}$ per K, raises the mismatch by 4.5\% of itself, and $F$ with it at fixed moduli.

The calculation also assumes a coherent film. If dislocations remove a fraction $R$ of the film stress uniformly, every substrate strain caused by the edge force is multiplied by $1-R$, so $R=0.2$ would turn $-252$ into about $-202$ microstrain. Device features only tens of nanometres from an edge lie where the line force is poor. The line-force strain would equal the full mismatch at 7.3 nm, less than the film thickness, where the membrane model fails as well and the shape of the edge has to be resolved. The numerical output below lists the remaining values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Substrate Young modulus: 160 GPa; Poisson ratio: 0.22
Film Young modulus: 150 GPa; ratio: 0.22
Mismatch magnitude: 0.80 %
Film thickness: 10 nm; mesa width: 4000 nm
Film stress: -1.538 GPa
Edge force F: 15.38 N/m
Distance outside edge: 200 nm
Line-force surface stress there: -49.0 MPa
Line-force surface strain there: -291.3 microstrain
Fourier result, narrow traction: -291.4 microstrain
Distance where line strain equals mismatch: 7.28 nm
Outside the mesa, strains in microstrain:
distance(nm)  one edge  two edges  compliant film  film/two edges
      50      -1165.0    -1150.6       -921.3          0.801
     100       -582.5     -568.3       -490.3          0.863
     200       -291.3     -277.4       -252.0          0.908
     500       -116.5     -103.6        -98.0          0.947
    1000        -58.3      -46.6        -44.9          0.963
Second-edge change at 200 nm: -4.8 %
Film-compliance change at 200 nm: -9.2 %
Same force, film 10 times thinner: 1.6 % deviation
Under film, 200 nm inside, two edges: 306.6 microstrain
Under film, 200 nm inside, compliant: 329.1 microstrain
Cubic constants c11, c12, c44: 166, 64, 80 GPa
Cubic/isotropic strain, x along [110]: 0.927
Cubic/isotropic strain, x along [100]: 1.030
Wafer thickness: 700 um
Covered-wafer strain, upper estimate: 0.52 microstrain
Expansion difference: 0.6 x 1e-6 per K
Temperature rise: 600 K
Mismatch increase at that temperature: 4.5 % of itself
\end{verbatim}
